# Why output-capacitance energy does not set the zero-voltage-switching current: test program

```python
# RESULT UNDER TEST
# A half-bridge of identical transistors has bus voltage V. An inductor L,
# returned to the negative rail, lifts the switch node from 0 to V only if
#     L*I^2/2 >= Q*V,
# Q = integral of C(u) du, E = integral of u*C(u) du, both from 0 to V.
# C(u): output capacitance of one transistor at drain-source voltage u.
# I: initial inductor current into the node; v: switch-node voltage.
# Matching L*I^2/2 to E or 2E falls short when C decreases with voltage.
# Device values are rough inputs for a 650 V-class SiC MOSFET.
import math
from scipy.constants import e as q_e, epsilon_0
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

BUS = 400.0                 # V
L = 10e-6                   # H
DOPING = 2e22               # m^-3
AREA = 5e-6                 # m^2
V_BI = 2.8                  # V, built-in voltage
EPS_R = 10.0
C_FIX = 20e-12              # F, voltage-independent part
EPS = EPS_R * epsilon_0
C_J = AREA * math.sqrt(q_e * EPS * DOPING / (2 * V_BI))


def integral(function, points=None):
    """Integral from 0 to the bus voltage, with relative error control.

    Charges and times here are near 1e-7 in SI units, so an absolute
    tolerance of ordinary size would be meaningless.
    """
    return quad(function, 0, BUS, points=points, limit=400,
                epsabs=0.0, epsrel=1e-9)[0]


def cap(u):
    return C_FIX + C_J / math.sqrt(1 + max(u, 0.0) / V_BI)


def charge(u):
    s = math.sqrt(1 + u / V_BI)
    return C_FIX * u + 2 * C_J * V_BI * (s - 1)


def energy(u):
    s = math.sqrt(1 + u / V_BI)
    return C_FIX * u**2 / 2 + 2 * C_J * V_BI**2 * (s**3 / 3 - s + 2 / 3)


def swing_work(v):
    """Inductor energy spent in lifting the node from 0 to v."""
    return (energy(v) + BUS * (charge(BUS) - charge(BUS - v))
            - energy(BUS) + energy(BUS - v))


def simulate(i0, v_return=0.0, low=cap, high=cap, v0=0.0,
             resistance=0.0, fall_time=0.0, falling=False, t_end=3e-6):
    """Circuit in time; state: node V, inductor A, bus charge C, loss J."""
    def rhs(t, y):
        v, i = y[0], y[1]
        channel = i0 * max(0.0, 1 - t / fall_time) if fall_time else 0.0
        c_high = high(BUS - v)
        slope = (i - channel) / (low(v) + c_high)
        return [slope, (v_return - v - resistance * i) / L,
                c_high * slope, resistance * i * i + v * channel]

    def top(t, y):
        return y[0] - BUS

    def current_zero(t, y):
        return y[1]

    def bottom(t, y):
        return y[0]
    top.terminal = current_zero.terminal = bottom.terminal = True
    top.direction, current_zero.direction, bottom.direction = 1, -1, -1
    events = [bottom] if falling else [top, current_zero]
    sol = solve_ivp(rhs, (0, t_end), [v0, i0, 0.0, 0.0], method="DOP853",
                    events=events, rtol=1e-9, max_step=1e-9,
                    atol=[1e-7, 1e-9, 1e-16, 1e-14])
    assert sol.success
    return sol.y[:, -1], sol.t[-1]


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


def check_threshold(need, **circuit):
    """The node must arrive just above the predicted current, not below."""
    i_need = math.sqrt(2 * need / L)
    above, _ = simulate(1.005 * i_need, **circuit)
    below, _ = simulate(0.995 * i_need, **circuit)
    assert abs(above[0] - BUS) < 1e-3 and above[1] > 0
    assert below[0] < BUS - 0.01


# Charge and energy integrals, and charge from the depletion width
Q, E = charge(BUS), energy(BUS)
assert close(integral(cap), Q, 1e-7)
assert close(integral(lambda u: u * cap(u)), E, 1e-7)


def width(u):
    return math.sqrt(2 * EPS * (u + V_BI) / (q_e * DOPING))


q_depletion = q_e * DOPING * AREA * (width(BUS) - width(0))
assert close(q_depletion + C_FIX * BUS, Q, 1e-9)
need = Q * BUS
i_need = math.sqrt(2 * need / L)
assert 2 * E < need
check_threshold(need)

# Ideal square-root law at high voltage: Q*V tends to 3E
u_big = 1e8
q_big = charge(u_big) - C_FIX * u_big
e_big = energy(u_big) - C_FIX * u_big**2 / 2
assert close(q_big * u_big / e_big, 3.0, 1e-3)


# Linear capacitors: the two-device energy count happens to be right
def cap_linear(u):
    return 200e-12


e_linear = integral(lambda u: u * cap_linear(u))
check_threshold(2 * e_linear, low=cap_linear, high=cap_linear)

# Chosen design current: energy ledger, end current, transition time
I_DESIGN = 3.0
end, t_swing = simulate(I_DESIGN)
i_end = math.sqrt(I_DESIGN**2 - 2 * need / L)
assert abs(end[0] - BUS) < 1e-3
assert close(end[1], i_end, 1e-5)
assert close(end[2], Q, 1e-5)


def time_density(v):
    current = math.sqrt(I_DESIGN**2 - 2 * swing_work(v) / L)
    return (cap(v) + cap(BUS - v)) / current


t_formula = integral(time_density)
assert close(t_swing, t_formula, 1e-5)


# Current remaining after the upper diode clamps the node
def clamped(t, y):
    diode = max(0.0, y[0] - BUS) / 0.02
    return [(y[1] - diode) / (cap(y[0]) + cap(BUS - y[0])), -y[0] / L]


def clamp_end(t, y):
    return y[1]


clamp_end.terminal, clamp_end.direction = True, -1
sol = solve_ivp(clamped, (0, 1e-6), [BUS, i_end], method="LSODA",
                events=clamp_end, rtol=1e-8, atol=1e-9, max_step=1e-9)
t_hold = L * i_end / BUS
# The 0.02 ohm diode adds a small voltage absent from the ideal clamp.
assert close(sol.t[-1], t_hold, 2e-3)


# Resistive turn-on dissipation from a given node voltage
def turn_on_loss_simulated(v0):
    ohm = 5.0

    def rhs(t, y):
        drop = BUS - y[0]
        return [drop / ohm / (cap(y[0]) + cap(drop)), drop**2 / ohm]
    sol = solve_ivp(rhs, (0, 1e-6), [v0, 0.0], method="LSODA",
                    rtol=1e-9, atol=[1e-8, 1e-15], max_step=2e-9)
    return sol.y[1, -1]


assert close(turn_on_loss_simulated(0.0), need, 1e-5)

# Outcomes of the two energy-matching rules
matched = []
for name, supply in (("E", E), ("2E", 2 * E)):
    i_start = math.sqrt(2 * supply / L)
    v_stop = brentq(lambda v: swing_work(v) - supply, 0, BUS)
    peak, t_peak = simulate(i_start)
    assert abs(peak[0] - v_stop) < 1e-2 and v_stop < BUS - 1
    loss = swing_work(BUS - v_stop)
    assert close(turn_on_loss_simulated(v_stop), loss, 1e-4)
    late, _ = simulate(0.0, v0=v_stop, falling=True, t_end=30e-9)
    late_loss = swing_work(BUS - late[0])
    assert late[0] < v_stop and late_loss > loss
    matched.append((name, i_start, v_stop, t_peak, loss, late[0], late_loss))

# Other return voltages, and the falling transition
check_threshold(need - 2 * Q * 0.25 * BUS, v_return=0.25 * BUS)
v_match = BUS / 2 - E / Q
check_threshold(2 * E, v_return=v_match)
half, _ = simulate(0.0, v_return=BUS / 2)
assert abs(half[0] - BUS) < 0.01
helped, _ = simulate(0.0, v_return=0.6 * BUS)
assert abs(helped[0] - BUS) < 1e-3
assert close(L * helped[1]**2 / 2, 2 * Q * 0.6 * BUS - need, 1e-4)
fallen, _ = simulate(0.0, v0=BUS, falling=True)
assert abs(fallen[0]) < 1e-3
assert close(L * fallen[1]**2 / 2, need, 1e-5)


# Unequal devices: the lower one has twice the whole output capacitance
def cap_double(u):
    return 2 * cap(u)


need_unequal = Q * BUS + 2 * E - E
check_threshold(need_unequal, low=cap_double)

# Fixed stray capacitance from node to negative rail
C_STRAY = 30e-12


def cap_stray(u):
    return cap(u) + C_STRAY


extra_stray = C_STRAY * BUS**2 / 2
check_threshold(need + extra_stray, low=cap_stray)

# Gate-drain overlap that depletes near 20 V
C_OVERLAP = 500e-12


def cap_overlap(u):
    u = max(u, 0.0)
    return cap(u) + C_OVERLAP / (1 + math.exp((u - 20) / 3))


q_ov = integral(cap_overlap, points=[20, 50])
e_ov = integral(lambda u: u * cap_overlap(u), points=[20, 50])
check_threshold(q_ov * BUS, low=cap_overlap, high=cap_overlap)
assert 2 * e_ov / (q_ov * BUS) < 2 * E / need

# Remaining neglected effects
R_LOOP, T_FALL, C_BUS = 0.1, 10e-9, 1e-6
HYSTERESIS, V_BI_DROP, E_CRIT = 0.05, 0.3, 2.5e8
loss_r = simulate(I_DESIGN, resistance=R_LOOP)[0][3]
loss_channel = simulate(I_DESIGN, fall_time=T_FALL)[0][3]
root = AREA * math.sqrt(2 * q_e * EPS * DOPING)
v_hot = V_BI - V_BI_DROP
q_hot = C_FIX * BUS + root * (math.sqrt(BUS + v_hot) - math.sqrt(v_hot))
peak_field = q_e * DOPING * width(BUS) / EPS
assert peak_field < E_CRIT
assert max(loss_r, loss_channel) < 0.05 * need


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Bus voltage", BUS, "V", 0)
show("Inductance", L * 1e6, "uH", 0)
show("Drift doping / 1e16", DOPING / 1e22, "cm^-3", 1)
show("Junction area", AREA * 1e6, "mm^2", 1)
show("Built-in voltage", V_BI, "V", 1)
show("Relative permittivity", EPS_R, "(no unit)", 1)
show("Constant capacitance", C_FIX * 1e12, "pF", 0)
show("Output capacitance at 0 V", cap(0) * 1e12, "pF", 0)
show("Output capacitance at bus", cap(BUS) * 1e12, "pF", 0)
show("Q, one device", Q * 1e9, "nC")
show("E, one device", E * 1e6, "uJ")
show("2E, both devices", 2 * E * 1e6, "uJ")
show("Required energy Q*V", need * 1e6, "uJ")
show("Ratio 2E/(Q*V)", 2 * E / need, "(no unit)", 3)
show("Charge-equivalent C, Q/V", Q / BUS * 1e12, "pF", 1)
show("Energy-equivalent C, 2E/V^2", 2 * E / BUS**2 * 1e12, "pF", 1)
show("Required current", i_need, "A", 3)
for name, i_start, v_stop, t_peak, loss, v_late, late_loss in matched:
    show(f"Match {name}: current", i_start, "A", 3)
    show(f"Match {name}: peak node voltage", v_stop, "V", 1)
    show(f"Match {name}: time to peak", t_peak * 1e9, "ns", 1)
    show(f"Match {name}: turn-on loss at peak", loss * 1e6, "uJ")
    show(f"Match {name}: node 30 ns after peak", v_late, "V", 1)
    show(f"Match {name}: capacitive loss then", late_loss * 1e6, "uJ")
show("Design current", I_DESIGN, "A", 1)
show("Design initial energy", L * I_DESIGN**2 / 2 * 1e6, "uJ")
show("Design current at end of swing", i_end, "A", 3)
show("Design transition time", t_swing * 1e9, "ns", 1)
show("Constant-current time 2Q/I", 2 * Q / I_DESIGN * 1e9, "ns", 1)
show("Clamp hold time", t_hold * 1e9, "ns", 1)
show("Return voltage where 2E is right", v_match, "V", 1)
show("Need, lower device doubled", need_unequal * 1e6, "uJ")
show("Assumed stray capacitance", C_STRAY * 1e12, "pF", 0)
show("Extra energy for stray", extra_stray * 1e6, "uJ")
show("Assumed overlap capacitance", C_OVERLAP * 1e12, "pF", 0)
show("With overlap: Q*V", q_ov * BUS * 1e6, "uJ")
show("With overlap: 2E", 2 * e_ov * 1e6, "uJ")
show("With overlap: 2E/(Q*V)", 2 * e_ov / (q_ov * BUS), "(no unit)", 3)
show(f"Loss in {R_LOOP} ohm loop", loss_r * 1e6, "uJ", 3)
show(f"Loss, {T_FALL*1e9:.0f} ns channel fall", loss_channel * 1e6, "uJ", 3)
show(f"Hysteresis per full cycle, both devices, {HYSTERESIS:.0%} of 2E", HYSTERESIS * 2 * E * 1e6, "uJ")
show(f"Q change, V_bi down {V_BI_DROP} V", (q_hot / Q - 1) * 100, "%")
show(f"Rise of {C_BUS*1e6:.0f} uF bus capacitor", Q / C_BUS * 1e3, "mV", 1)
show("Peak junction field", peak_field / 1e8, "MV/cm")
show("Rough critical field assumed", E_CRIT / 1e8, "MV/cm", 1)
print("tests ok")
```

Running it gives:

```
Bus voltage: 400 V
Inductance: 10 uH
Drift doping / 1e16: 2.0 cm^-3
Junction area: 5.0 mm^2
Built-in voltage: 2.8 V
Relative permittivity: 10.0 (no unit)
Constant capacitance: 20 pF
Output capacitance at 0 V: 1145 pF
Output capacitance at bus: 114 pF
Q, one device: 77.29 nC
E, one device: 11.55 uJ
2E, both devices: 23.10 uJ
Required energy Q*V: 30.92 uJ
Ratio 2E/(Q*V): 0.747 (no unit)
Charge-equivalent C, Q/V: 193.2 pF
Energy-equivalent C, 2E/V^2: 144.4 pF
Required current: 2.487 A
Match E: current: 1.520 A
Match E: peak node voltage: 268.4 V
Match E: time to peak: 97.4 ns
Match E: turn-on loss at peak: 3.12 uJ
Match E: node 30 ns after peak: 230.4 V
Match E: capacitive loss then: 4.89 uJ
Match 2E: current: 2.149 A
Match 2E: peak node voltage: 368.1 V
Match 2E: time to peak: 95.5 ns
Match 2E: turn-on loss at peak: 0.28 uJ
Match 2E: node 30 ns after peak: 327.3 V
Match 2E: capacitive loss then: 1.12 uJ
Design current: 3.0 A
Design initial energy: 45.00 uJ
Design current at end of swing: 1.678 A
Design transition time: 60.2 ns
Constant-current time 2Q/I: 51.5 ns
Clamp hold time: 42.0 ns
Return voltage where 2E is right: 50.6 V
Need, lower device doubled: 42.47 uJ
Assumed stray capacitance: 30 pF
Extra energy for stray: 2.40 uJ
Assumed overlap capacitance: 500 pF
With overlap: Q*V: 34.92 uJ
With overlap: 2E: 23.31 uJ
With overlap: 2E/(Q*V): 0.668 (no unit)
Loss in 0.1 ohm loop: 0.041 uJ
Loss, 10 ns channel fall: 0.040 uJ
Hysteresis per full cycle, both devices, 5% of 2E: 1.15 uJ
Q change, V_bi down 0.3 V: 0.41 %
Rise of 1 uF bus capacitor: 77.3 mV
Peak junction field: 1.71 MV/cm
Rough critical field assumed: 2.5 MV/cm
tests ok
```
